# Collision-free transport does not guarantee unit transmission: verification in Python

```python
"""Reflection of a collision-free electron at a drop in potential energy.

Result under test, for an abrupt drop V0 and unchanged mass:
    R = ((k1 - k2)/(k1 + k2))**2,  k1 ~ sqrt(E),  k2 ~ sqrt(E + V0)
E  : kinetic energy along the channel before the drop (eV)
V0 : drop of electron potential energy at the drain (eV)
k1, k2 : wave numbers before and after the drop (1/nm)
With different masses the velocities k/m replace k.
A drop -V0*exp(x/lam), x<0, flat for x>0, is solved by Bessel functions.
Lengths are in nm, energies in eV, times in fs, masses in units of m0.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.linalg import get_lapack_funcs

C = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # hbar^2/2m0, eV nm^2
HBAR = const.hbar / const.e * 1e15                     # eV fs
E, V0, MASS = 0.025, 0.5, 0.19
TEMP = 300.0
KT = const.k * TEMP / const.e
LAM, CHANNEL, RAMP = 3.0, 12.0, 10.0
HEAVY, ALPHA, GAP, PHONON = 0.92, 0.5, 1.12, 0.06      # rough silicon values
FERMI, SOURCE_BARRIER = 0.05, 0.3


def wave_number(energy, mass):
    return np.sqrt(mass * energy / C)


def step_reflection(energy, m1=1.0, m2=1.0):
    v1, v2 = np.sqrt(energy / m1), np.sqrt((energy + V0) / m2)
    return ((v1 - v2) / (v1 + v2))**2


def integrated_reflection(potential, mass, x_left, x_right):
    """Integrate the Schroedinger equation back from an outgoing wave."""
    def rhs(x, y):
        return [mass(x) * y[1], -(E - potential(x)) / C * y[0]]
    m_r, m_l = mass(x_right), mass(x_left)
    k_r = wave_number(E - potential(x_right), m_r)
    k_l = wave_number(E - potential(x_left), m_l)
    sol = solve_ivp(rhs, (x_right, x_left), [1 + 0j, 1j * k_r / m_r],
                    method="DOP853", rtol=1e-10, atol=1e-12)
    assert sol.success
    psi, slope = sol.y[0, -1], m_l * sol.y[1, -1]
    incident = (psi + slope / (1j * k_l)) / 2
    reflected = (psi - slope / (1j * k_l)) / 2
    return abs(reflected / incident)**2


def exponential_integrated(lam, mass):
    return integrated_reflection(lambda x: -V0 * np.exp(x / lam),
                                 lambda x: mass, -25 * lam, 0.0)


def exponential_bessel(lam, mass):
    k1, k2 = wave_number(E, mass), wave_number(E + V0, mass)
    q0 = wave_number(V0, mass)
    z = 2 * lam * q0

    def mismatch(order):
        j = mp.besselj(order, z)
        dj = mp.besselj(order - 1, z) - order / z * j
        return q0 * dj - 1j * k2 * j
    order = mp.mpc(0, 2 * k1 * lam)
    return float(abs(mismatch(order) / mismatch(-order))**2)


# Amplitudes and currents for the abrupt drop
k1, k2 = wave_number(E, MASS), wave_number(E + V0, MASS)
r_amp, t_amp = np.linalg.solve(np.array([[1, -1], [-k1, -k2]]),
                               np.array([-1, -k1]))
R_step = step_reflection(E)
T_step = 4 * k1 * k2 / (k1 + k2)**2
assert abs(r_amp**2 - R_step) < 1e-12
assert abs(k2 / k1 * t_amp**2 - T_step) < 1e-12
assert abs(R_step + T_step - 1) < 1e-12
assert abs(R_step - 0.41) < 0.005

# Wave packet evolved without any scattering term
dx, dt, duration, sigma, start = 0.1, 1.0, 1800, 30.0, -150.0
x = np.arange(-500 + dx / 2, 1000, dx)
psi = np.exp(-(x - start)**2 / (4 * sigma**2) + 1j * k1 * x)
psi /= np.sqrt(np.sum(abs(psi)**2) * dx)
hop = C / MASS / dx**2
factor = 1j * dt / (2 * HBAR)
diag = 1 + factor * (2 * hop + np.where(x > 0, -V0, 0.0))
off = np.full(len(x) - 1, -factor * hop, dtype=complex)
gttrf, gttrs = get_lapack_funcs(("gttrf", "gttrs"), (diag,))
dl, d, du, du2, pivots, info = gttrf(off, diag, off)
assert info == 0
for _ in range(int(duration / dt)):
    half, info = gttrs(dl, d, du, du2, pivots, psi)
    psi = 2 * half - psi
norm = np.sum(abs(psi)**2) * dx
R_packet = np.sum(abs(psi[x < 0])**2) * dx
k_grid = np.linspace(k1 - 6 / (2 * sigma), k1 + 6 / (2 * sigma), 2001)
weight = np.exp(-2 * sigma**2 * (k_grid - k1)**2)
R_expected = np.sum(weight * step_reflection(C * k_grid**2 / MASS))
R_expected /= np.sum(weight)
assert abs(norm - 1) < 1e-8
# tolerance: dispersion on the 0.1 nm grid raises R slightly
assert abs(R_packet - R_expected) < 0.005

# Mass independence and mass change, by integration through a very thin drop
thin = 0.002
for m1, m2 in [(0.19, 0.19), (0.92, 0.92), (0.19, 0.095), (0.19, 0.38)]:
    def switch(s):
        return 1 / (1 + np.exp(-s / thin))
    numeric = integrated_reflection(
        lambda s: -V0 * switch(s),
        lambda s: m1 + (m2 - m1) * switch(s), -30 * thin, 30 * thin)
    # tolerance: the drop is thin but not of zero width
    assert abs(numeric - step_reflection(E, m1, m2)) < 2e-3

# Drops of finite width
lengths = [0.1, 0.3, 1.0, LAM]
R_exp = [exponential_bessel(s, MASS) for s in lengths]
for s, value in zip(lengths, R_exp):
    assert abs(value - exponential_integrated(s, MASS)) < 1e-6
assert abs(exponential_bessel(0.01, MASS) - R_step) < 1e-3
assert all(a > b for a, b in zip(R_exp, R_exp[1:]))
R_ramp = integrated_reflection(lambda s: -V0 * s / RAMP,
                               lambda s: MASS, 0.0, RAMP)
assert R_exp[-1] < 0.01 and R_ramp > 10 * R_exp[-1]
assert V0 / RAMP < V0 / LAM
R_heavy = exponential_bessel(LAM, HEAVY)
assert abs(R_heavy - exponential_integrated(LAM, HEAVY)) < 1e-6

# Averages over the current injected from the source
R_thermal = quad(lambda e: step_reflection(e) * np.exp(-e / KT) / KT,
                 0, 40 * KT, limit=200)[0]
s = np.linspace(0, 1.0, 2001)        # s is proportional to velocity
maxwell = s * np.exp(-s**2 / KT)
R_velocity = np.sum(maxwell * step_reflection(s**2)) / np.sum(maxwell)
assert abs(R_thermal - R_velocity) < 1e-3
u = np.linspace(0, 1.0, 1001)        # proportional to transverse momentum
occupation = 1 / (1 + np.exp((s[:, None]**2 + u**2 - FERMI) / KT))
flux = s * np.trapezoid(occupation, u, axis=1) if hasattr(
    np, "trapezoid") else s * np.trapz(occupation, u, axis=1)
R_degenerate = np.sum(flux * step_reflection(s**2)) / np.sum(flux)

# Tunnelling share: rectangular barrier between source and drain
n = 40000
width = (SOURCE_BARRIER + 0.6) / n
energy = -SOURCE_BARRIER + (np.arange(n) + 0.5) * width
ks = wave_number(energy + SOURCE_BARRIER, MASS)
kd = wave_number(energy + V0, MASS)
kc = np.sqrt(MASS * energy / C + 0j)
psi0 = np.cos(kc * CHANNEL) - np.sin(kc * CHANNEL) / kc * 1j * kd
slope0 = kc * np.sin(kc * CHANNEL) + np.cos(kc * CHANNEL) * 1j * kd
incoming = (psi0 + slope0 / (1j * ks)) / 2
returned = (psi0 - slope0 / (1j * ks)) / 2
T_barrier = kd / ks / abs(incoming)**2
assert np.max(abs(T_barrier + abs(returned / incoming)**2 - 1)) < 1e-8
current = T_barrier * np.exp(-energy / KT)
tunnel_share = np.sum(current[energy < 0]) / np.sum(current)

mass_ratio = (1 + ALPHA * (E + V0)) / (1 + ALPHA * E)
R_nonparabolic = step_reflection(E, 1.0, mass_ratio)
after_phonon = E + V0 - PHONON
assert E + V0 < GAP and after_phonon < V0
speed = 2 * C / HBAR / MASS * 1e6    # m/s per (1/nm)

print(f"Kinetic energy before drop: {E*1e3:.0f} meV")
print(f"Potential energy drop: {V0:.2f} eV")
print(f"Kinetic energy after drop: {E+V0:.3f} eV")
print(f"Transport mass: {MASS:.2f} m0")
print(f"hbar^2/(2 m0): {C:.5f} eV nm^2")
print(f"k1: {k1:.4f} 1/nm")
print(f"k2: {k2:.4f} 1/nm")
print(f"k2/k1: {k2/k1:.4f}")
print(f"Wavelength before drop: {2*np.pi/k1:.2f} nm")
print(f"Wavelength after drop: {2*np.pi/k2:.2f} nm")
print(f"Velocity before drop: {speed*k1:.3e} m/s")
print(f"Velocity after drop: {speed*k2:.3e} m/s")
print(f"Reflection amplitude r: {r_amp:.4f}")
print(f"Transmission amplitude t: {t_amp:.4f}")
print(f"Density ratio |t|^2: {t_amp**2:.4f}")
print(f"Abrupt drop, R: {R_step:.4f}")
print(f"Abrupt drop, T: {T_step:.4f}")
print(f"Packet: initial position spread {sigma:.0f} nm")
print(f"Packet: evolution time {duration/1000:.1f} ps")
print(f"Packet: reflected probability {R_packet:.4f}")
print(f"Packet: R averaged over its k values {R_expected:.4f}")
print(f"Packet: total probability at end {norm:.6f}")
for e in [0.005, 0.1, 0.3]:
    print(f"Abrupt drop, R at E = {e*1e3:.0f} meV: {step_reflection(e):.4f}")
print(f"Drain mass halved, R: {step_reflection(E, 1, 0.5):.4f}")
print(f"Drain mass doubled, R: {step_reflection(E, 1, 2):.4f}")
for length, value in zip(lengths, R_exp):
    print(f"Exponential drop, lambda = {length:.1f} nm, R: {value:.3e}")
print(f"Straight ramp of {RAMP:.0f} nm, R: {R_ramp:.4f}")
print(f"Field in straight ramp: {V0/RAMP*10:.2f} MV/cm")
print(f"Peak field, lambda = {LAM:.0f} nm: {V0/LAM*10:.2f} MV/cm")
print(f"Heavy valley mass: {HEAVY:.2f} m0")
print(f"Heavy valley, lambda = {LAM:.0f} nm, R: {R_heavy:.3e}")
print(f"Temperature: {TEMP:.0f} K")
print(f"Thermal energy kT: {KT*1e3:.2f} meV")
print(f"Abrupt drop, thermal current average of R: {R_thermal:.4f}")
print(f"Fermi level above channel top: {FERMI*1e3:.0f} meV")
print(f"Abrupt drop, degenerate average of R (one transverse direction): {R_degenerate:.4f}")
print(f"Nonparabolicity alpha: {ALPHA:.1f} 1/eV")
print(f"Drain/channel mass ratio from alpha: {mass_ratio:.4f}")
print(f"Abrupt drop, nonparabolic R (two-band model): {R_nonparabolic:.4f}")
print(f"Channel length: {CHANNEL:.0f} nm")
print(f"Source-side barrier height: {SOURCE_BARRIER:.1f} eV")
print(f"Tunnelling share of source current (rectangular barrier): {100*tunnel_share:.2f} percent")
print(f"Silicon gap (rough): {GAP:.2f} eV")
print(f"Optical phonon energy (rough): {PHONON*1e3:.0f} meV")
print(f"Drain kinetic energy after one phonon: {after_phonon:.3f} eV")
print("verified")
```

It prints:

```
Kinetic energy before drop: 25 meV
Potential energy drop: 0.50 eV
Kinetic energy after drop: 0.525 eV
Transport mass: 0.19 m0
hbar^2/(2 m0): 0.03810 eV nm^2
k1: 0.3531 1/nm
k2: 1.6181 1/nm
k2/k1: 4.5826
Wavelength before drop: 17.79 nm
Wavelength after drop: 3.88 nm
Velocity before drop: 2.151e+05 m/s
Velocity after drop: 9.859e+05 m/s
Reflection amplitude r: -0.6417
Transmission amplitude t: 0.3583
Density ratio |t|^2: 0.1283
Abrupt drop, R: 0.4118
Abrupt drop, T: 0.5882
Packet: initial position spread 30 nm
Packet: evolution time 1.8 ps
Packet: reflected probability 0.4134
Packet: R averaged over its k values 0.4122
Packet: total probability at end 1.000000
Abrupt drop, R at E = 5 meV: 0.6708
Abrupt drop, R at E = 100 meV: 0.1766
Abrupt drop, R at E = 300 meV: 0.0578
Drain mass halved, R: 0.5368
Drain mass doubled, R: 0.2791
Exponential drop, lambda = 0.1 nm, R: 4.024e-01
Exponential drop, lambda = 0.3 nm, R: 3.290e-01
Exponential drop, lambda = 1.0 nm, R: 1.598e-03
Exponential drop, lambda = 3.0 nm, R: 5.427e-04
Straight ramp of 10 nm, R: 0.0716
Field in straight ramp: 0.50 MV/cm
Peak field, lambda = 3 nm: 1.67 MV/cm
Heavy valley mass: 0.92 m0
Heavy valley, lambda = 3 nm, R: 1.241e-04
Temperature: 300 K
Thermal energy kT: 25.85 meV
Abrupt drop, thermal current average of R: 0.4872
Fermi level above channel top: 50 meV
Abrupt drop, degenerate average of R (one transverse direction): 0.4120
Nonparabolicity alpha: 0.5 1/eV
Drain/channel mass ratio from alpha: 1.2469
Abrupt drop, nonparabolic R (two-band model): 0.3698
Channel length: 12 nm
Source-side barrier height: 0.3 eV
Tunnelling share of source current (rectangular barrier): 0.90 percent
Silicon gap (rough): 1.12 eV
Optical phonon energy (rough): 60 meV
Drain kinetic energy after one phonon: 0.465 eV
verified
```
